# Roothaan iteration as alternating minimization: convergence or two-state oscillation

The Roothaan iteration of Hartree–Fock theory builds a Fock matrix from the density matrix $D_n$ and takes as $D_{n+1}$ the projector on its $N$ lowest eigenvectors. It does not in general lower the Hartree–Fock energy, but it minimizes

$$E(D,D')=\operatorname{Tr}hD+\operatorname{Tr}hD'+\operatorname{Tr}G(D)D'$$

alternately in its two arguments. Suppose the gap $\gamma_n=\varepsilon_{N+1}-\varepsilon_N$ of every Fock matrix met on the way obeys $\gamma_n\ge\gamma>0$. Then $E_n=E(D_n,D_{n+1})$ decreases to a limit $E_\infty$, and in a finite basis $D_{2k}\to A$, $D_{2k+1}\to B$, each the aufbau projector of the Fock matrix of the other. Either $A=B$ is an aufbau solution of the Hartree–Fock equations, or $A\ne B$, neither is such a solution, and the iteration approaches the oscillation $A,B,A,B,\dots$ The descent argument of Cancès and Le Bris gives by itself the weaker statement that $D_{n+2}-D_n\to0$ and that all limit points are such pairs. Convergence of the two subsequences needs one more ingredient: isolated limit points, or the Łojasiewicz gradient inequality, the one theorem used here without a general proof.

The basis is orthonormal, the algebra is in atomic units, and $\|X\|^2=\operatorname{Tr}X^\dagger X$. The admissible set is $\mathcal P=\{D=D^\dagger=D^2,\ \operatorname{Tr}D=N\}$, closed and bounded ($\|D\|^2=N$), hence compact. With $(pq|rs)$ in chemists' order, $J(D)_{pq}=\sum_{rs}(pq|rs)D_{sr}$ and $K(D)_{pq}=\sum_{rs}(ps|rq)D_{sr}$. In closed-shell restricted theory $N$ counts spatial orbitals, $G=2J-K$, and $E(D,D)=2\operatorname{Tr}hD+\operatorname{Tr}G(D)D=E_{\rm RHF}(D)$, the electronic energy. With spin orbitals $G=J-K$ and $E(D,D)=2E_{\rm HF}(D)$. In both cases $F(D)=h+G(D)$. The proof uses that $G$ is linear, maps Hermitian matrices to Hermitian matrices, and is symmetric. For the Coulomb part, $\operatorname{Tr}J(D)D'=\sum(pq|rs)D_{sr}D'_{qp}$ is unchanged by $D\leftrightarrow D'$ because $(pq|rs)=(rs|pq)$. For exchange, $\operatorname{Tr}K(D')D=\sum(ps|rq)D'_{sr}D_{qp}$; renaming $p\leftrightarrow r$, $s\leftrightarrow q$ gives $\sum(rq|ps)D'_{qp}D_{sr}=\operatorname{Tr}K(D)D'$ by the same integral symmetry. Therefore

$$E(D,D')=\operatorname{Tr}hD+\operatorname{Tr}F(D)D'=E(D',D).\tag{1}$$

A Kohn–Sham exchange-correlation potential that is nonlinear in $D$ lacks this structure and is not covered.

The first step is a lemma on one Hermitian matrix $F$ with eigenvalues $\varepsilon_1\le\varepsilon_2\le\dots$, gap $g=\varepsilon_{N+1}-\varepsilon_N>0$ and aufbau projector $D_+$. Take any $D'\in\mathcal P$, with diagonal elements $d_k$ in the eigenbasis of $F$. They lie in $[0,1]$, being expectation values of a projector, and sum to $N$, so the weight missing from the levels $i\le N$ equals the weight in the levels $a>N$: $s=\sum_i(1-d_i)=\sum_a d_a$. Since both matrices are projectors of trace $N$,

$$\|D'-D_+\|^2=2N-2\operatorname{Tr}D'D_+=2N-2\sum_i d_i=2s .$$

Since $\varepsilon_a\ge\varepsilon_{N+1}$, $\varepsilon_i\le\varepsilon_N$, and all weights are non-negative,

$$\operatorname{Tr}F(D'-D_+)=\sum_a\varepsilon_ad_a-\sum_i\varepsilon_i(1-d_i)\ge gs=\frac g2\|D'-D_+\|^2.\tag{2}$$

Thus $D_+$ is the unique minimizer of $\operatorname{Tr}FD'$ on $\mathcal P$. Equality holds when the weight moves from level $N$ to level $N+1$ alone, so the constant cannot be improved. If $g=0$ the inequality survives with zero on the right; when a degenerate level is partly filled, $D_+$ is not even unique.

By (1), $D_{n+1}$ minimizes $E(D_n,\cdot)$. Apply (2) with $F=F(D_{n+1})$, $D_+=D_{n+2}$ and the competitor $D'=D_n$, and write $\delta_n=\|D_{n+2}-D_n\|$. Symmetry moves $D_{n+1}$ into the first slot:

$$E_n-E_{n+1}=E(D_{n+1},D_n)-E(D_{n+1},D_{n+2})=\operatorname{Tr}F(D_{n+1})(D_n-D_{n+2})\ge\frac{\gamma_{n+1}}2\delta_n^2.\tag{3}$$

The competitor is the iterate two steps back, which is why the two-step distance is controlled and the one-step distance is not. A continuous function on the compact set $\mathcal P\times\mathcal P$ is bounded below, so $E_n\downarrow E_\infty$, and the telescoped sum of (3) is

$$\sum_{n\ge0}\delta_n^2\le\frac2\gamma(E_0-E_\infty),\qquad\text{so }\delta_n\to0.\tag{4}$$

Let $(D_n,D_{n+1})\to(A,B)$ along a subsequence, which compactness provides. Continuity gives $E(A,B)=E_\infty$. Eigenvalues depend continuously on the matrix, so $F(A)$ has gap at least $\gamma$. For fixed $D'$, (2) reads $\operatorname{Tr}F(D_n)(D'-D_{n+1})\ge\frac\gamma2\|D'-D_{n+1}\|^2$, and in the limit $\operatorname{Tr}F(A)(D'-B)\ge\frac\gamma2\|D'-B\|^2$, so $B$ is the minimizer, the aufbau projector of $F(A)$. Along the same subsequence $D_{n+2}\to A$ because $\delta_n\to0$, and the same argument for the pair $(D_{n+1},D_{n+2})\to(B,A)$ makes $A$ the aufbau projector of $F(B)$. If $A=B$, then $A$ is an aufbau solution. If $A\neq B$ and $A$ were an aufbau solution, it would be the aufbau projector of $F(A)$, which is unique and equals $B$, a contradiction; the same holds for $B$. A limit cycle of period three or more is excluded, since its two-step distances do not vanish. The argument does not forbid $[F(A),A]=0$ with a non-aufbau occupation.

This is not yet convergence: steps of length $1/n$ satisfy (4) and add up to an infinite path, so the pair could drift along a continuum of limit points. Let $\omega$ be the compact set of limit points of $Y_k=(D_{2k},D_{2k+1})$. If its points are isolated, $\omega$ is finite. Suppose it has two or more points, with smallest separation $\rho$. For large $k$, $Y_k$ lies within $\rho/3$ of $\omega$ (otherwise a further limit point exists) and $\|Y_{k+1}-Y_k\|<\rho/3$. Balls of radius $\rho/3$ about different points are at least $\rho/3$ apart, so the sequence stays in one ball and has one limit point, against the assumption. Hence $Y_k$ converges.

Solutions that break a continuous symmetry, such as a non-spherical atomic density, come in families and are not isolated. The general case uses the gradient of $E$. Differentiating $D^2=D$ shows that a tangent vector $X$ at $D$ obeys $XD+DX=X$; with $Q=1-D$ this says $DXD=0$ and $QXQ=0$. The derivative of $\operatorname{Tr}FD$ along $X$ is $\operatorname{Tr}FX$, so the gradient is the off-diagonal part $DFQ+QFD$. Inserting $D+Q=1$ gives $[D,F]=DFQ-QFD$. The blocks $DFQ$ and $QFD$ are orthogonal in the trace product, so the gradient has norm $\|[D,F]\|$. At $Z_n=(D_n,D_{n+1})$ the gradient in the second slot vanishes, since $D_{n+1}$ commutes with $F(D_n)$. In the first slot the relevant matrix is $F=F(D_{n+1})$ by (1), and it commutes with $D_{n+2}$. In its eigenbasis $[X,F]_{kl}=X_{kl}(\varepsilon_l-\varepsilon_k)$, so

$$\|\nabla E(Z_n)\|=\|[D_n-D_{n+2},F(D_{n+1})]\|\le W\delta_n,\tag{5}$$

where $W$ bounds the spectral width $\varepsilon_{\max}-\varepsilon_{\min}$ of $F(D)$ on $\mathcal P$; it is finite in a finite basis.

The Łojasiewicz inequality states that a real analytic function $f$ satisfies $|f(u)-f(u_0)|^{1-\theta}\le C|\nabla f(u)|$ near any point $u_0$, for some $\theta\in(0,\frac12]$ and $C>0$. It applies here because $E$ is a polynomial in the matrix elements and $D(Y)=e^{Y}De^{-Y}$, with $Y$ anti-Hermitian and block off-diagonal, is an analytic chart of $\mathcal P$ in which gradient norms differ locally from those in (5) by bounded factors. At a critical point with invertible Hessian $H$ the proof is short: Taylor's theorem gives $|f(u)-f(u_0)|\le M|u-u_0|^2$ and $\nabla f=H(u-u_0)+O(|u-u_0|^2)$, so $|\nabla f|\ge m|u-u_0|$ nearby, and $\theta=\frac12$, $C=\sqrt M/m$. For degenerate points the theorem is taken as given. All limit points of $Z_n$ have $E=E_\infty$ and form a compact set; cover it with finitely many of these neighbourhoods, and take the largest $C$ and the smallest $\theta$, which is allowed once $e_n=E_n-E_\infty\le1$ because a larger power of a number below one is smaller. For $n\ge n_0$, $Z_n$ lies in the cover, and with (5)

$$e_n^{1-\theta}\le CW\delta_n .\tag{6}$$

If some $e_n=0$, monotonicity makes all later $e_m=0$, (3) gives $\delta_m=0$, and the sequence is periodic from there on. Otherwise $\delta_n>0$ by (6). The concave function $e^\theta$ lies below its tangent at $e_n$, and (3) and (6) then give

$$e_n^\theta-e_{n+1}^\theta\ge\theta e_n^{\theta-1}(e_n-e_{n+1})\ge\frac{\theta}{CW\delta_n}\cdot\frac\gamma2\delta_n^2=\frac{\theta\gamma}{2CW}\,\delta_n .$$

The left side telescopes, so $\sum_{m\ge n}\delta_m\le(2CW/\theta\gamma)\,e_n^\theta$. The lengths themselves are summable, the even and the odd subsequences are Cauchy sequences, and $D_{2k}\to A$, $D_{2k+1}\to B$. This completes the proof.

The same inequalities bound the rate from above. Combining (3) and (6), $e_{n+1}\le e_n(1-c\,e_n^{p})$ with $p=1-2\theta$ and $c=\gamma/2C^2W^2$. For $\theta=\frac12$ this is geometric decay. For $\theta<\frac12$, Bernoulli's inequality $(1-y)^{-p}\ge1+py$ gives $e_{n+1}^{-p}\ge e_n^{-p}+pc$, so $e_n\le[pc(n-n_0)]^{-1/p}$, and the distance to the limit, at most a constant times $e_n^\theta$, is $O(n^{-\theta/(1-2\theta)})$.

A two-state cycle carries a condition on the interaction. Put $\Delta=A-B$. The one-electron terms cancel in the combination below and bilinearity with symmetry collects the rest; lemma (2) applied to $E(A,A)-E(A,B)$ and to $E(B,B)-E(B,A)$, with gaps $\gamma_A,\gamma_B$ of $F(A),F(B)$, bounds it:

$$E(A,A)+E(B,B)-2E(A,B)=\operatorname{Tr}G(\Delta)\Delta\ \ge\ \tfrac12(\gamma_A+\gamma_B)\|\Delta\|^2.\tag{7}$$

The charge that sloshes between the two states must have an interaction energy with itself, per unit $\|\Delta\|^2$, at least as large as the mean gap. With $\lambda_{\max}$ the largest value of $\operatorname{Tr}G(X)X/\|X\|^2$ over traceless Hermitian $X$, no cycle exists if $\lambda_{\max}<\gamma$.

Level shifting diagonalizes $F(D_n)-bD_n$ with $b>0$. This replaces $G$ by $G_b(D)=G(D)-bD$, again linear and symmetric. Because $\|D-D'\|^2=2N-2\operatorname{Tr}DD'$, the functional belonging to $G_b$, plus the constant $bN$, is $E_b=E+\frac b2\|D-D'\|^2$, with $E_b(D,D)=E(D,D)$. Everything above holds for $E_b$, with gaps taken from the shifted matrices. A large shift removes the cycle. Let $A=D_n$, $B=D_{n+1}=A+X$. Expanding the bilinear form gives $E_b(A,B)-E_b(A,A)=\operatorname{Tr}(h+G_b(A))X$ and $E_b(B,B)-E_b(A,A)=2\operatorname{Tr}(h+G_b(A))X+\operatorname{Tr}G_b(X)X$. By (2) the trace $\operatorname{Tr}(h+G_b(A))X$ is at most $-\frac{\gamma_n}2\|X\|^2$, and $\operatorname{Tr}G_b(X)X\le(\lambda_{\max}-b)\|X\|^2$, so for $b\ge\lambda_{\max}$

$$E(D_{n+1},D_{n+1})\le E(D_n,D_n)-\gamma_n\|D_{n+1}-D_n\|^2.\tag{8}$$

The Hartree–Fock energy now decreases at each step, under a uniform gap the one-step distance tends to zero, and $A=B$ in the limit. The limit commutes with $F(A)-bA$, hence with $F(A)$, but it is aufbau for the shifted matrix, which does not imply aufbau for $F(A)$.

Which branch is available near a solution follows from linearization, done here for real restricted theory. Let $D_*$ be a fixed point with orbital energies $\varepsilon_i$ (occupied) and $\varepsilon_a$ (virtual) of $F(D_*)$, and let $D=D_*+X$ to first order, $X=\sum\kappa_{cj}(|c\rangle\langle j|+|j\rangle\langle c|)$. The unperturbed shifted matrix has levels $\varepsilon_i-b$ and $\varepsilon_a$, and the perturbation is $V=G(X)-bX$. In first order orbital $i$ acquires $-|a\rangle V_{ai}/(\varepsilon_a-\varepsilon_i+b)$, while mixing among occupied orbitals leaves the projector unchanged. For real orbitals $2J(X)_{ai}=4\sum(ai|cj)\kappa_{cj}$, both terms of $X$ contributing equally, and $K(X)_{ai}=\sum[(aj|ci)+(ac|ij)]\kappa_{cj}$. Hence

$$\kappa'=-(\Omega+b)^{-1}(\mathcal K-b)\kappa,\qquad \mathcal K_{ai,cj}=4(ai|cj)-(ac|ij)-(aj|ci),\tag{9}$$

with $\Omega$ diagonal, $\Omega_{ai}=\varepsilon_a-\varepsilon_i$, and $\Omega+b>0$. The map is similar to the symmetric matrix $S=-(\Omega+b)^{-1/2}(\mathcal K-b)(\Omega+b)^{-1/2}$, so its eigenvalues $\mu$ are real. Multiplying by $(\Omega+b)^{1/2}$ on both sides, $S<1$ becomes $\Omega+\mathcal K>0$ and $S>-1$ becomes $\mathcal K-\Omega<2b$. When both hold the fixed point attracts geometrically at the rate $\max|\mu|$; an eigenvalue with $|\mu|>1$ repels; $|\mu|=1$ is undecided at this order. For $b=0$ these conditions are the curvature of $E$. With $\Delta=D-D_*$ and $\Delta'=D'-D_*$, bilinearity gives $E(D,D')-E(D_*,D_*)=\operatorname{Tr}F(D_*)(\Delta+\Delta')+\operatorname{Tr}G(\Delta)\Delta'$. Idempotency gives $d_a=\sum_i\kappa_{ai}^2$ and $1-d_i=\sum_a\kappa_{ai}^2$ at second order, so $\operatorname{Tr}F(D_*)\Delta=\kappa^T\Omega\kappa$, and $\operatorname{Tr}G(X)X'=2\kappa^T\mathcal K\kappa'$. To second order the difference is $\kappa^T\Omega\kappa+\kappa'^T\Omega\kappa'+2\kappa^T\mathcal K\kappa'$, which equals

$$\tfrac12(\kappa+\kappa')^T(\Omega+\mathcal K)(\kappa+\kappa')+\tfrac12(\kappa-\kappa')^T(\Omega-\mathcal K)(\kappa-\kappa').$$

On the diagonal $\kappa'=\kappa$ the first term is the curvature of $E_{\rm RHF}$. A minimum of $E_{\rm RHF}$ can therefore be a saddle of $E$, which falls along $\kappa'=-\kappa$ when $\mathcal K-\Omega$ has a positive eigenvalue. The shift acts on that condition and leaves $\Omega+\mathcal K>0$ untouched.

The symmetry of $G$ cannot be dropped from the hypotheses. On a three-site ring with hopping $-t$, $N=1$ and the non-reciprocal rule $G(D)_{ii}=-VD_{i-1,i-1}$, the form $-V\sum_iD_{i-1,i-1}D'_{ii}$ is not symmetric. For $t=1$ eV and $V=10$ eV the computed orbit keeps a gap above 9.07 eV and has period three: $\|D_{n+3}-D_n\|$ vanishes to rounding while $\|D_{n+2}-D_n\|=1.375$.

The Hubbard dimer with two electrons in restricted theory can be iterated in closed form. Here $h=-t\sigma_x$, and the integrals $(11|11)=(22|22)=U$ give $J=K=U\operatorname{diag}D$, so $G(D)=U\operatorname{diag}D$. A real projector is $D=\frac12(1+x\sigma_x+z\sigma_z)$ with $x^2+z^2=1$, and $z=D_{11}-D_{22}$ measures the charge imbalance. Then $F=\frac U2+\mathbf f\cdot\boldsymbol\sigma$ with $\mathbf f=(f_x,f_z)=(-t,Uz/2)$, the gap is $2|\mathbf f|=\sqrt{U^2z^2+4t^2}\ge2t$, uniform from the outset, and the lower eigenprojector is $\frac12(1-\mathbf f\cdot\boldsymbol\sigma/|\mathbf f|)$. Therefore $x'=t/|\mathbf f|$ and $z'=-Uz/\sqrt{U^2z^2+4t^2}$. The sign alternates, so the sole fixed point is $z=0$, $x=1$, and $w=1/z^2$ obeys a linear recurrence,

$$w_{n+1}=1+rw_n,\quad r=(2t/U)^2,\qquad w_n=r^nw_0+\frac{1-r^n}{1-r}\ \ (r\ne1).$$

From $\operatorname{Tr}hD=-tx$ and $\operatorname{Tr}G(D)D'=U[(1+z)(1+z')+(1-z)(1-z')]/4$,

$$E=-t(x+x')+\tfrac U2(1+zz'),\qquad E_{\rm RHF}(D_*)=\tfrac U2-2t .$$

Take the round value $t=1$ eV. For $U=1$ eV, $r=4$ and $z_0=0.5$ give $w_0=4$, $w_1=17$, $z_1=-0.24254$; $w_n$ grows as $r^n$, so $z_{n+1}/z_n\to-r^{-1/2}=-U/2t$, and the computed $z_{16}/z_{15}$ is $-0.500000$. This agrees with (9): $\Omega=2t$, the three integrals between bonding and antibonding orbitals each have the value $U/2$, and $\mathcal K=(4-1-1)U/2=U$. The sum in (4) is 0.10258 against the bound $(2/2)(-1.39680+1.50000)=0.10320$. The two are close because (2) is an equality for two levels, so that (3) loses nothing except the replacement of $\gamma_{n+1}$ by $2t$.

For $U=4$ eV, $r=0.25$ and $z_0=0.1$ give $w=100,\ 26,\ 7.5$, that is $z=0.1,\ -0.19612,\ 0.36515$. The first value of the functional is $E_0=-(0.99499+0.98058)+2(1-0.019612)=-0.01479$ eV, already below $E_{\rm RHF}(D_*)=0$. Since $E_n$ cannot rise, convergence to the solution is impossible from this start. The recurrence gives $w\to1/(1-r)$, so $z=\pm\sqrt{1-r}=\pm0.8660$, $x=2t/U=0.5$ and $\|A-B\|=\sqrt2|z|=1.2247$. With $z'=-z$, $E(A,B)=-4t^2/U+\frac U2r=-2t^2/U=-0.5$ eV $=-0.018375$ hartree. With $z'=z$, $E_{\rm RHF}(A)=-4t^2/U+\frac U2(2-r)=U-6t^2/U=2.5$ eV. Both gaps equal $\sqrt{U^2(1-r)+4t^2}=U=4$ eV, and (7) holds with equality: $(2.5+2.5+1.0)/1.5=4$ eV. The states are not stationary: $\|[F(A),A]\|=2.4495$ eV.

At $U=2t$, $\mu=-1$ and the Hessian of $E$ is degenerate. Now $w_n=n+w_0$, and the iteration converges as $|z_n|=(n+w_0)^{-1/2}$; for $z_0=0.5$, $z_{2000}=2004^{-1/2}=0.022338$. Expand with $z'=-z(1+z^2)^{-1/2}$ through fourth order: $x=1-z^2/2-z^4/8$, $x'=(1+z^2)^{-1/2}=1-z^2/2+3z^4/8$, $zz'=-z^2+z^4/2$. Then $e=t(2-x-x'+zz')=t(\frac18-\frac38+\frac12)z^4=tz^4/4$ at leading order. For the gradient, with $\mathbf n=(x,z)$, $[\frac12\mathbf n\cdot\boldsymbol\sigma,\mathbf f\cdot\boldsymbol\sigma]=i(\mathbf n\times\mathbf f)\cdot\boldsymbol\sigma$ has norm $\sqrt2|\mathbf n\times\mathbf f|$; with $\mathbf f=(-t,tz')$ this is $\sqrt2\,t|z+xz'|$, and $xz'=-z+z^3+\dots$ gives $\sqrt2\,t|z|^3$. At $n=2000$ the computed coefficients are 0.2500 eV and 1.4139 eV. The inequality $e^{1-\theta}\le C\|\nabla E\|$ along this orbit requires $4(1-\theta)\ge3$, so $\theta\le\frac14$; the measured slope $d\ln e/d\ln\|\nabla E\|=1.3338$ corresponds to 0.2503. For $\theta=\frac14$ the general bound is $n^{-1/2}$, the power that the exact solution attains.

With a shift, $F-bD$ has $\mathbf f=(-t-bx/2,\ (U-b)z/2)$. Near $x=1$ the ratio is $z'/z=-(U-b)/(2t+b)$, of modulus below one for $b>U/2-t$, which is 1 eV at $U=4$ eV, a quarter of the sufficient value $\lambda_{\max}=U$. A symmetric cycle $z'=-z\ne0$, $x'=x$ needs $|\mathbf f|=(U-b)/2$, then $x(U-b)=2t+bx$, so $x=2t/(U-2b)$, which lies in $(0,1)$ precisely for $b<U/2-t$. It also lies in $(-1,0)$ for $U/2+t<b<U$. That second cycle ($x=-2/3$, $|z|=0.745$ at $U=4$ eV, $b=3.5$ eV) is repelling. It surrounds the antibonding state $x=-1$, which for $b>2t$ is a fixed point of the shifted map, aufbau for $F-bD$ but not for $F$, with ratio $z'/z=-(U-b)/(b-2t)$. At $b=0.8$ eV the iteration settles at $x=2/2.4=0.8333$, $|z|=0.5528$; at $b=1.2$ eV it converges with ratio $-2.8/3.2=-0.875$.

The program asserts (3) and (5) at every step of every run with symmetric $G$. These include twenty random complex models, which ended in ten fixed points and ten cycles obeying (7), with (8) asserted on three of them. It also treats Cu$^+$ at the RHF/def2-SVP level, 31 functions and $N=14$. The solution has $E=-44584.7$ eV $=-1638.4592$ hartree and a gap of 15.48 eV. The Jacobian (9), tested against finite differences of the actual map, has eigenvalues from $-0.893$ to $0.662$; the lowest eigenvalue of $\Omega+\mathcal K$ is 5.47 eV and half the highest of $\mathcal K-\Omega$ is $-2.74$ eV. In this basis and among real density matrices the solution therefore attracts without a shift, and the plain iteration started at a distance 0.023 converges to it. A shift of 10 eV lowers the predicted rate from 0.893 to 0.791, and 0.791 is observed. The sufficient value $\lambda_{\max}=848$ eV plays no part near the solution. These numbers are not converged with respect to the basis. In def2-TZVP (45 functions) the energy is $-1638.6864$ hartree, lower by 0.227 hartree, the gap is 15.73 eV, $\lambda_{\max}$ is about 1022 eV, and the Jacobian runs from $-1.279$ to $0.670$. There the solution repels the unshifted iteration, and a shift of 10 eV gives a predicted rate of 0.963.

From the core-Hamiltonian guess the same plain iteration ends in a cycle, with the gap never below 4.38 eV in 1000 steps. Both branches of the theorem thus coexist for one atom in this basis, and the start decides between them. This belongs to def2-SVP, not to Cu$^+$ as such: in def2-TZVP the plain iteration runs into an oscillation from the core guess and from starts near the solution alike, with $\|A-B\|^2=11.65$, neither state stationary, and a smallest gap along the run of 0.00 eV, so that the uniform-gap hypothesis is not met there. The remaining values belong to the def2-SVP cycle, whose two states are now called $A$ and $B$. Relative to the def2-SVP solution, $E(A,B)=-11.02$ eV, $E_{\rm RHF}(A)=685.85$ eV and $E_{\rm RHF}(B)=99.90$ eV, with $\|A-B\|=3.162$. The reference energy cancels in (7), whose left side is $685.85+99.90+22.03=807.8$ eV; divided by $\|\Delta\|^2=10.0$ this is 80.78 eV, above the mean gap $(122.29+4.38)/2=63.34$ eV. The output also shows $\|[F(A),A]\|=0.000$ eV against 60.9 eV for $B$: one state of the cycle is, to the printed accuracy, a stationary point of the Hartree–Fock energy with a non-aufbau occupation, the case the theorem leaves open. This restricts the squared distance to an even integer. The gap makes $B$ a spectral projector of $F(A)$, hence a polynomial in it, so $B$ commutes with $A$; then $AB$ is a projector, $\operatorname{Tr}AB$ is an integer, and $\|A-B\|^2=2(N-\operatorname{Tr}AB)=10$ means that five orbitals are exchanged outright. The traces over the $s$, $p$, $d$, $f$ blocks of the orthonormal basis are 5, 9, 0, 0 for $A$ and 3, 6, 5, 0 for $B$: the $d$ shell is filled in $B$ and empty in $A$, and $A$ occupies every $s$ and $p$ function of the basis, which makes it commute with any spherically symmetric Fock matrix. This is an accident of def2-SVP, which has exactly $N=14$ functions of $s$ and $p$ type.

## Table of computed values

```
random models: fixed points 10, 2-cycles 10, unsettled after 400 steps 0
non-reciprocal ring t=1 eV V=10 eV: min gap 9.0786 eV, |D(n+2)-D(n)|=1.3754, |D(n+3)-D(n)|=0e+00
dimer t=1 eV U=1 eV z0=0.5: r=4.0000, E_RHF(solution)=-1.5000 eV, min gap 2.0000 eV
  z_0..z_4: 0.50000 -0.24254 0.12039 -0.06008 0.03003
  E_0..E_4 (eV): -1.39680 -1.47747 -1.49454 -1.49864 -1.49966; last -1.500000
  sum |D(n+1)-D(n-1)|^2=0.10258, bound with gamma=2t: 0.10320
  ratio z_16/z_15=-0.500000
dimer t=1 eV U=2 eV z0=0.5: r=1.0000, E_RHF(solution)=-1.0000 eV, min gap 2.0005 eV
  z_0..z_4: 0.50000 -0.44721 0.40825 -0.37796 0.35355
  E_0..E_4 (eV): -0.98406 -0.98987 -0.99299 -0.99487 -0.99607; last -1.000000
  sum |D(n+1)-D(n-1)|^2=0.01487, bound with gamma=2t: 0.01594
  n=2000: z=0.022338, e=6.2251e-08 eV, e/z^4=0.2500 eV, |grad|/|z|^3=1.4139 eV
  dln e/dln|grad|=1.3338, theta=0.2503
dimer t=1 eV U=4 eV z0=0.1: r=0.2500, E_RHF(solution)=0.0000 eV, min gap 2.0396 eV
  z_0..z_4: 0.10000 -0.19612 0.36515 -0.58977 0.76277
  E_0..E_4 (eV): -0.01479 -0.05475 -0.16923 -0.35396 -0.47075; last -0.500000
  sum |D(n+1)-D(n-1)|^2=0.32812, bound with gamma=2t: 0.48521
  cycle: z=+-0.866025, x=0.5000, |A-B|=1.22474, E(A,B)=-0.5000 eV = -0.018375 Ha
  E_RHF(A)=2.5000 eV, gaps 4.0000 4.0000 eV, TrG(X)X/|X|^2=4.0000 eV, |[F(A),A]|=2.4495 eV
level shift, U=4 eV: threshold U/2-t=1.0000 eV
  b=0.8 eV: cycle x=0.833333, |z|=0.552771, E_b=-0.033333 eV
  b=1.2 eV: converges, z ratio -0.875000
Cu+ RHF/def2-SVP: 31 functions, N=14, E=-44584.746 eV = -1638.459177 Ha, gap 15.476 eV
  Jacobian b=0: mu_min=-0.8930, mu_max=0.6619; min eig(Omega+K)=5.466 eV
  max eig(K-Omega)/2=-2.744 eV, lambda_max(G) traceless=848.2 eV
  plain, core guess: 2-cycle, |D(n+1)-D(n)|=3.162e+00, |D(n+2)-D(n)|=3.5e-14
    min gap 4.3810 eV, last gaps 122.292 4.381 eV, E_last-E=-11.0154 eV
    E_RHF(A)-E=685.854 eV, E_RHF(B)-E=99.903 eV
    TrG(X)X/|X|^2=80.779 eV, |[F(A),A]|=0.000 eV, |[F(B),B]|=60.933 eV
  near start: |D0-D*|=0.0230
  plain, near start: fixed point, |D(n+1)-D(n)|=1.003e-13, |D(n+2)-D(n)|=9.2e-14
    min gap 15.3510 eV, last gaps 15.476 15.476 eV, E_last-E=0.0000 eV
  shift b=10 eV, near start: fixed point, |D(n+1)-D(n)|=9.218e-14, |D(n+2)-D(n)|=1.1e-13
    min gap 25.3508 eV, last gaps 25.476 25.476 eV, E_last-E=0.0000 eV
    predicted rate 0.7907, observed rate 0.7907 at step 58
```
